# Cross-plane phonon conduction in a thin film between black walls, part 2

Phonons carry a steady heat flux $q$ across a crystalline film, from wall 1 at $x=0$ to wall 2 at $x=L$; $q>0$ points that way. The phonons are gray: they share one speed $v$ and one mean free path $\Lambda$, and they scatter equally into all directions. The algebra uses atomic units with $\hbar=1$ and $k_B=1$, so that temperature is an energy.

With $\Theta$ the absolute temperature and $D(\omega)$ the number of phonon modes per volume and frequency, part (a) gave the heat capacity per volume:

$$C=\int D(\omega)\,\frac{y^2e^{y}}{(e^{y}-1)^2}\,d\omega,\quad y=\frac{\omega}{\Theta}.$$

Temperatures $T$ are small differences from a fixed reference. Let $\mu$ be the cosine of the angle between a phonon's velocity and the $x$ axis, and $f(x,\mu)$ the energy density per unit $\mu$. The gray equation is $\mu\,\partial f/\partial x=-(f-CT/2)/\Lambda$, with the local temperature defined by $CT=\int_{-1}^{1}f\,d\mu$. The fluxes carried by phonons with $\mu>0$ and $\mu<0$, both counted as positive, are $J_+$ and $J_-$, so $J_+-J_-=q$.

Black walls absorb every arriving phonon and emit isotropically, with fluxes $CvT_1/4$ and $CvT_2/4$. Diffusion with a temperature step $2q/(Cv)=2\Lambda q/(3k)$ at each wall gave the approximate result, with $k$ the bulk conductivity and $k_{\rm eff}$ defined by $q=k_{\rm eff}(T_1-T_2)/L$:

$$k_{\rm eff}=\frac{k}{1+4\Lambda/(3L)},\qquad k=\frac{Cv\Lambda}{3}.$$

Within gray transport, $\theta(x)=(3/C)\int_{-1}^{1}\mu^2f\,d\mu$ falls by exactly $qL/k$ across the film. Writing $T_1-\theta(0)=z\Lambda q/k$, with an equal step at wall 2, gives

$$T_1-T_2=\frac qk\,(L+2z\Lambda). \tag{8}$$

The diffusive treatment sets $z=2/3$; in full gray transport $z$ depends on $L/\Lambda$. At equal wall temperatures, the relative excess of the approximate flux over the transport flux is

$$\frac{L+2z\Lambda}{L+4\Lambda/3}-1=\frac{2\,(z-2/3)}{L/\Lambda+4/3}. \tag{9}$$

**Question (h).** Find an equation for the temperature profile of full gray transport, solve it, and compare the flux with the approximate one.

**Solution.** Measure depth in mean free paths, $t=x/\Lambda$ and $\tau=L/\Lambda$. A forward phonon at $t$ came either from wall 1 or from a scattering event at $t'<t$. Integrating the gray equation along its path gives, for $\mu>0$,

$$f=\frac C2\left[T_1e^{-t/\mu}+\int_0^tT(t')\,e^{-(t-t')/\mu}\,\frac{dt'}{\mu}\right].$$

Backward phonons obey the mirrored formula with wall 2. Adding both halves in $CT=\int f\,d\mu$, and writing $E_n(t)=\int_0^1\mu^{n-2}e^{-t/\mu}d\mu$, we get

$$T(t)=\frac12\left[T_1E_2(t)+T_2E_2(\tau-t)+\int_0^\tau T(t')\,E_1(|t-t'|)\,dt'\right].$$

The problem is linear, so it is enough to take $T_1=1$ and $T_2=0$. The flux in units of its ballistic value $Cv(T_1-T_2)/4$ is then emission minus return:

$$Q=1-2\int_0^\tau T(t)\,E_2(t)\,dt .$$

The approximate result in the same units is $1/(1+3\tau/4)$. In these units (8) reads $4/(3Q)=\tau+2z$.

The equation was solved with the temperature constant in each of 500 equal cells, the equation averaged over each cell, and the kernels integrated analytically. For $L=\Lambda$ this gives $Q=0.553$, where the approximation gives $0.571$. The number $Q$ is also the probability that a phonon emitted by wall 1 reaches wall 2, since every scattering event sends it on in a random direction. A simulated random walk of 200,000 phonons gave $0.552\pm0.001$, with one standard error quoted.

The excess of the approximate conductivity, relative to gray transport, is:

| $L/\Lambda$ | excess |
|---|---|
| 0.01 | 0.23 % |
| 0.10 | 1.59 % |
| 0.60 | 3.35 % |
| 1 | 3.26 % |
| 3 | 2.00 % |
| 10 | 0.77 % |

Among 14 thicknesses from $0.01\Lambda$ to $20\Lambda$, the largest excess was 3.35 %. The maximum is flat: the values at $0.6\Lambda$ and $0.8\Lambda$ agree to this precision, and the true peak between them is 3.37 % near $0.7\Lambda$. The entry for $10\Lambda$ is the converged value, which (9) gives with $z=0.7104$; 500 cells are slightly too coarse there and give 0.76 %.

Equation (9) explains the shape. In a very thin film, a phonon emitted at cosine $\mu$ scatters with probability $\tau/\mu$. Weighted with the emitted flux, whose normalized weight is $2\mu\,d\mu$, the mean probability is $2\tau$. Half of the scattered phonons return, so $Q\approx1-\tau$ to leading order. Then $2z=4/(3Q)-\tau\approx4/3+\tau/3$, and $z$ starts from $2/3$. The excess begins as $\tau/4$, or 0.25 % at $\tau=0.01$, close to the tabulated value.

At $\tau=1$, $z=\frac12[4/(3\times0.5534)-1]=0.705$. At $\tau=10$, a solution with 1000 cells gives $z=0.710$. The numerator of (9) thus grows from zero and levels off, while the denominator keeps growing. This places the largest error at thicknesses comparable to $\Lambda$ and makes it fade on both sides.

The length $0.710\Lambda$ does not describe the actual temperature at the wall. In the solution for $L=10\Lambda$, the first cell, $0.01\Lambda$ wide, lies below the wall temperature by $0.589\,\Lambda q/k$. The straight interior profile, extended to the wall, would lie lower by $0.710\,\Lambda q/k$. The true profile therefore bends upward near the hot wall and is steeper there than in the interior.

### (i) How much does a gallium nitride buffer warm up?

**Question.** A radio-frequency transistor dissipates 5 W per mm of gate width, over a strip 2000 nm wide on top of a GaN buffer 500 nm thick. Estimate the mean free path, the film conductivity and the temperature drop across the buffer at 300 K.

**Solution.** The inputs are rough typical values for GaN: $k=200$ W/(m K), an average acoustic speed of 4500 m/s, and lattice lengths $a=3.19$ and $c=5.19$ angstrom. The heat-carrying modes are taken as three acoustic modes per Ga–N pair. The hexagonal cell holds two pairs but has only three acoustic branches, so half of the counted modes are its low optical branches, treated here as folded continuations of the acoustic ones. The six high optical branches are left out of $C$, on the assumption that they carry little heat. Counting only three branches per cell would raise the mean free path found below from 83 to 159 nm and lower the film conductivity from 164 to 140 W/(m K).

The hexagonal cell has volume $(\sqrt3/2)a^2c$ and holds two pairs, so the pair density is $n=2/[(\sqrt3/2)a^2c]$. In the Debye model $D(\omega)=3\omega^2/(2\pi^2v^3)$. Setting its integral up to $\omega_{\max}$ equal to $3n$ gives $\omega_{\max}=v(6\pi^2n)^{1/3}$, which is 0.0407 eV. Numerical integration of the formula for $C$ in part (a) gives 1.605 MJ/(m³ K) at 300 K. Hence

$$\Lambda=\frac{3k}{Cv}=\frac{3\times200}{1.605\times10^6\times4500}\ {\rm m},$$

which is 83.1 nm. The film is six mean free paths thick, yet the correction is not small:

$$\frac{4\Lambda}{3L}=\frac{4\times83.1}{3\times500}=0.222,\qquad k_{\rm eff}=\frac{200}{1.222}=164\ \text{W/(m K)} .$$

Divided by $k_B$ and expressed with the atomic units of length and time, this conductivity is 0.0152.

If all heat goes straight down, 5 W/mm over 2000 nm is a flux of 2.5 GW/m². Fourier's law with the bulk conductivity gives a drop $qL/k=6.25$ K. Each wall adds $2q/(Cv)=0.69$ K, and the total is 7.6 K. These numbers give every mode the sound speed. Real branches flatten towards the zone boundary, which lowers the group velocity $v_g$, and $Cv$ is then replaced by $\int C_\omega v_g\,d\omega$, with $C_\omega$ the heat capacity per frequency. A sine-shaped dispersion with the same sound speed, mode count and bulk $k$ gives $\Lambda=215$ nm, a step of 1.8 K, $k_{\rm eff}=127$ W/(m K) and a total of 9.8 K.

The top of a transistor is a heated surface, not a black reservoir. Suppose that it returns all arriving phonons isotropically and adds the heat $q$ isotropically. The outgoing flux is then $J_-+q=J_+$, with the angular distribution of a black wall. For gray phonons the formula applies if $T_1$ is defined by $J_+=CvT_1/4$. This $T_1$ is an emission temperature that no material has: in gray transport the local temperature at the heated surface lies 7.1 K above the lower wall, while $T_1$ lies 7.7 K above it.

For other thicknesses, with bulk $k$ and $\Lambda$ held fixed, the conductivities in W/(m K) are:

| $L$ (nm) | formula | gray transport |
|---|---|---|
| 50 | 62 | 60 |
| 100 | 95 | 92 |
| 200 | 129 | 126 |
| 500 | 164 | 162 |
| 1000 | 180 | 179 |
| 2000 | 190 | 189 |

### (j) Which neglected effects matter for this buffer?

**Question.** Size, one at a time, the effects of a broad phonon spectrum, the operating temperature, sideways heat flow, the boundary to the substrate, and the linearization in temperature.

**Solution.** *Spectrum.* Real phonons have widely different mean free paths. Let $\Lambda_\omega\propto\omega^{-2}$, with $v$, the Debye heat capacity and the bulk $k$ unchanged. The shortest mean free path, at the cutoff, is then 26 nm. Energy balance now reads $\int(C_\omega/\Lambda_\omega)(T_\omega-T)\,d\omega=0$, where $C_\omega$ is the heat capacity per frequency and $C_\omega T_\omega$ the energy density per frequency. The cell method with 40 frequencies gives a film conductivity of 128 W/(m K). The gray formula is about 27.5 % above this. The size of the effect depends strongly on the assumed exponent: $\Lambda_\omega\propto\omega^{-1}$ gives about 158 W/(m K) and $\Lambda_\omega\propto\omega^{-2.5}$ about 91 W/(m K). The value 128 therefore illustrates the trend and is not a prediction for GaN. It also belongs to two black walls. A heated top that returns each phonon at its own frequency and adds heat in proportion to $C_\omega$ gives 121 W/(m K), with $T_1$ defined by the total outgoing flux.

The direction of the change can be seen by letting each frequency conduct on its own. Its contribution is then proportional to $C_\omega\Lambda_\omega/[1+4\Lambda_\omega/(3L)]$. This fraction is a concave function of $\Lambda_\omega$, so spreading the mean free paths about a fixed average lowers the sum. Phonons with long paths carry much heat in bulk but are limited by the walls in a film.

*Temperature.* With the rough law $k\propto\Theta^{-1.4}$, the bulk value at 425 K is 123 W/(m K). With $C$ recomputed there, $\Lambda=48$ nm, and the formula gives 109 W/(m K). At the same heat flux the film drop rises from 7.6 K to 11.5 K. The relative size of the wall correction becomes smaller, because the mean free path has shortened.

*Sideways flow.* Let $w=2000$ nm be the strip width, and let the surface beside the strip be insulated and the base isothermal. In ordinary diffusion, a surface flux varying as $\cos\kappa y$ along the film produces a temperature $\cos\kappa y\,\sinh\kappa(L-x)$, up to a factor. The ratio of surface temperature to surface flux is $\tanh(\kappa L)/(k\kappa)$. A uniform strip has the flux

$$\frac{2q}{\pi}\int_0^\infty\frac{\sin(\kappa w/2)}{\kappa}\cos\kappa y\,d\kappa .$$

Averaging the cosine over the strip gives $\sin(\kappa w/2)/(\kappa w/2)$. Relative to the one-dimensional drop $qL/k$, the mean drop is therefore

$$\frac{4}{\pi wL}\int_0^\infty\frac{\sin^2(\kappa w/2)\,\tanh(\kappa L)}{\kappa^3}\,d\kappa .$$

Numerical integration gives 0.865, so spreading lowers the mean drop by about 14 %. This estimate contains no wall steps, and it holds only for an isothermal base.

*Boundary.* A real interface reflects part of the phonons and is not black. A rough boundary resistance between GaN and its substrate is 10 m² K/GW. The film itself has $L/k_{\rm eff}=3.05$ in the same unit. If the full 2.5 GW/m² crossed it, the boundary would add 25 K, more than three times the film drop. A resistive base, however, drives the heat sideways over a length of about $\sqrt{L\,kR}\approx1000$ nm, half the strip width. With a boundary resistance $R$ above an isothermal substrate, $\tanh(\kappa L)$ in the spreading integral is replaced by $[\tanh(\kappa L)+\kappa kR]/[1+\kappa kR\tanh(\kappa L)]$. The mean drop is then 18 to 20 K for $k$ between 200 and 164 W/(m K), about 0.6 of the one-dimensional sum, and the boundary accounts for about 13 K of it. The value 164 is not a local conductivity and only brackets the estimate; $k=200$ W/(m K) with the two wall steps added as resistances $2/(Cv)$ gives 19 K. Adding the two in series is an estimate, since a boundary resistance inferred with Fourier's law may already contain part of the wall step.

*Linearization.* For walls 7.6 K apart, centred on 300 K, the difference of the full Bose emissions deviates from $Cv(T_1-T_2)/4$ by a relative $2\times10^{-5}$. This can be ignored here. The variation of $k$ and $C$ with temperature across the film changes the drop by less than $10^{-4}$ for this centring, and by about 1.4 % if the lower wall is held at 300 K.

**The real device.** The chosen thickness, power and conductivity lie in the range of GaN transistors, but all are rough. Among the effects sized above, the black lower wall costs most: the boundary changes the drop from about 8 K to about 33 K in one-dimensional flow, and from about 7 K to about 20 K when sideways spreading is included. Among the corrections to the film conductivity at fixed temperature, the spectrum $\Lambda_\omega\propto\omega^{-2}$ (128 W/(m K)) and the sine-shaped dispersion (127 W/(m K)) are of similar size, while the exponents $-1$ and $-2.5$ give a much smaller and a larger effect. Each makes the gray Debye value too high, and they compound: the sine-shaped dispersion together with $\Lambda_\omega\propto\omega^{-2}$ gives about 100 W/(m K) between black walls and a drop of 12.5 K. Real heating is also concentrated near the drain side of the gate, and this can matter more than the boundary: in ordinary diffusion over an isothermal base, the same 5 W/mm in a strip 200 nm wide gives a mean drop of 21 K instead of 5.4 K. This rise of 16 K exceeds the 13 K of the boundary. Such a strip is only 2.4 mean free paths wide, so diffusion understates the rise. The step $2q/(Cv)$ left out of this estimate is 6.9 K at its flux, and diffusion with both wall steps gives 29 K. A random walk of gray phonons over a black base gives a mean emission temperature of 33 K for this strip and 6.7 K for the wide one, a rise of about twice the boundary's share. Defects can lower the bulk conductivity, and the substrate and package add their own temperature rise; these effects are not sized here. The 7.6 K is thus the drop between the emission temperatures of an idealized buffer, and not the channel temperature rise of a transistor.
